# Critical Radius of a Cylindrical Hole in a Thin Film: test program

```python
# Result under test: a straight-walled cylindrical hole of radius R through a
# film of thickness h has its energy maximum at R* = h/(1 - cos(theta)), so it
# closes below R* and grows above it. theta is Young's contact angle:
#   g_s = g_i + g_f*cos(theta)
# g_f, g_s, g_i: tensions of film surface, bare substrate and interface (J/m^2).
# Lengths are in nm; energies in J/m^2 * nm^2 = 1e-18 J.
# b: radius of the cell of film that shares out the material from one hole.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

pi = np.pi
TO_EV = 1e-18 / const.e
WIDE = 2.0e4


def droplet_angle(g_f, g_s, g_i):
    """Contact angle that minimizes a spherical cap's energy at fixed volume."""
    def energy(t):
        c = np.cos(t)
        rho = (3 / (pi * (2 - 3 * c + c**3))) ** (1 / 3)
        return (g_f * 2 * pi * rho**2 * (1 - c)
                + (g_i - g_s) * pi * rho**2 * np.sin(t)**2)
    return minimize_scalar(energy, bounds=(0.05, 3.1), method="bounded",
                           options={"xatol": 1e-9}).x


def cell_energy(R, h, b, g, wall=None, g_gb=0.0, gb_density=0.0, elastic=0.0):
    """Total energy of all surfaces in the cell, film volume conserved."""
    g_f, g_s, g_i = g
    wall = g_f if wall is None else wall
    thick = h * b**2 / (b**2 - R**2)
    covered = pi * (b**2 - R**2)
    gb_length = gb_density * pi * b**2 - 3 * R
    return ((g_f + g_i) * covered + g_s * pi * R**2 + wall * 2 * pi * R * thick
            + g_gb * gb_length * thick + elastic * h * covered)


def energy_change(R, h, b, g, **kw):
    return cell_energy(R, h, b, g, **kw) - cell_energy(0.0, h, b, g, **kw)


def top_radius(h, b, g, upper=400.0, **kw):
    return minimize_scalar(lambda R: -energy_change(R, h, b, g, **kw),
                           bounds=(0.1, upper), method="bounded",
                           options={"xatol": 1e-7}).x


# Young's angle from a droplet, critical radius from the surface inventory
h = 20.0
film = (1.0, 1.2, 0.7)
for g in (film, (1.0, 1.0, 1.0), (1.1, 0.9, 1.3), (0.9, 1.3, 0.6)):
    t = droplet_angle(*g)
    assert abs(np.cos(t) - (g[1] - g[2]) / g[0]) < 1e-5
    drive = 1 - np.cos(t)
    r_formula = h / drive
    r_numeric = top_radius(h, WIDE, g)
    assert abs(r_numeric / r_formula - 1) < 3e-4
    barrier_formula = pi * g[0] * h**2 / drive
    assert abs(energy_change(r_numeric, h, WIDE, g) / barrier_formula - 1) < 3e-4
    for R in (5.0, 20.0, 50.0, 80.0):
        formula = pi * g[0] * (2 * R * h - drive * R**2)
        assert abs(energy_change(R, h, WIDE, g) - formula) < 1e-3 * barrier_formula
    below = np.linspace(0.5, 0.98 * r_formula, 60)
    above = np.linspace(1.02 * r_formula, 4 * r_formula, 60)
    assert np.all(np.diff(energy_change(below, h, WIDE, g)) > 0)
    assert np.all(np.diff(energy_change(above, h, WIDE, g)) < 0)

g_f, g_s, g_i = film
theta = np.arccos((g_s - g_i) / g_f)
drive = 1 - np.cos(theta)
r_star = h / drive
barrier = pi * g_f * h**2 / drive
T = 873.0
kT = const.k * T / const.e

# Redistributed material in a finite cell
r_cell = {}
for b in (500.0, 1000.0):
    r_cell[b] = top_radius(h, b, film, upper=150.0)
    x2 = (r_star / b)**2
    assert abs(r_cell[b] / r_star - (1 + 3 * x2)) < 30 * x2**2
stop = minimize_scalar(lambda R: energy_change(R, h, 500.0, film),
                       bounds=(150.0, 499.0), method="bounded").x
assert 151 < stop < 498
assert energy_change(stop, h, 500.0, film) < energy_change(stop - 5, h, 500.0, film)
assert energy_change(stop, h, 500.0, film) < energy_change(stop + 5, h, 500.0, film)


# Free wall: surface of constant mean curvature, level at the cell edge
def sin_slope(r, a, phi, b):
    return a * np.sin(phi) * (b**2 - r**2) / ((b**2 - a**2) * r)


def log_quad(f, lo, hi):
    return quad(lambda u: f(np.exp(u)) * np.exp(u), np.log(lo), np.log(hi),
                epsabs=1e-9, epsrel=1e-11, limit=200)[0]


def mean_height(a, phi, b):
    def f(r):
        s = sin_slope(r, a, phi, b)
        return (1 - (r / b)**2) * s / np.sqrt(1 - s**2)
    return log_quad(f, a, b)


def relaxed_energy(a, phi, b):
    def f(r):
        s = sin_slope(r, a, phi, b)
        c = np.sqrt(1 - s**2)
        return 2 * pi * r * s**2 / (c * (1 + c))
    return g_f * log_quad(f, a, b) + pi * a**2 * (g_s - g_i - g_f)


def profile_height(r, a, phi, b):
    def f(q):
        s = sin_slope(q, a, phi, b)
        return s / np.sqrt(1 - s**2)
    return log_quad(f, a, r)


relaxed = {}
for b in (500.0, 2000.0):
    a = brentq(lambda q: mean_height(q, theta, b) - h, 1.0, 20.0, xtol=1e-11)
    e_mid = relaxed_energy(a, theta, b)

    def energy_at_radius(q):
        phi = brentq(lambda p: mean_height(q, p, b) - h, 0.2, 1.55, xtol=1e-12)
        return relaxed_energy(q, phi, b)

    assert energy_at_radius(0.95 * a) < e_mid
    assert energy_at_radius(1.05 * a) < e_mid
    step = 1e-3 * a
    slope = (energy_at_radius(a + step) - energy_at_radius(a - step)) / (2 * step)
    assert abs(slope) < 1e-3 * 2 * pi * a * g_f
    half = brentq(lambda r: profile_height(r, a, theta, b) - h / 2,
                  a * 1.0001, 0.9 * b)
    relaxed[b] = (a, half, e_mid)
    assert e_mid < barrier

# Other neglected effects
r_filled = top_radius(h, WIDE, film, wall=g_i)
assert abs(r_filled / (h * g_i / (g_f + g_i - g_s)) - 1) < 3e-4
g_gb, grain = 0.5, 200.0
density = 2 / grain          # boundary length per area, hexagonal grains
r_gb = top_radius(h, WIDE, film, g_gb=g_gb)
r_gb_thick = top_radius(h, WIDE, film, g_gb=g_gb, gb_density=density)
line = g_f - 3 * g_gb / (2 * pi)
assert abs(r_gb / (h * line / (g_f * drive)) - 1) < 1e-3
assert abs(r_gb_thick / (h * line / (g_f * drive - g_gb * density * h)) - 1) < 1e-3
stress, modulus = 0.3e9, 200e9
elastic = stress**2 / modulus * 1e-9     # J/m^2 per nm of thickness
r_stress = top_radius(h, WIDE, film, elastic=elastic)
assert abs(r_stress / (h * g_f / (g_f * drive + elastic * h)) - 1) < 3e-4
h_thermal = np.sqrt(50 * kT / TO_EV * drive / (pi * g_f))

bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
print(f"film thickness h: {h:.1f} nm")
print(f"tensions film, substrate, interface: {g_f:.2f}, {g_s:.2f}, {g_i:.2f} J/m^2")
print(f"Young angle theta: {np.degrees(theta):.2f} deg")
print(f"angle from droplet energy: {np.degrees(droplet_angle(*film)):.2f} deg")
print(f"1 - cos(theta): {drive:.4f}")
print(f"critical radius R*: {r_star:.2f} nm = {r_star / bohr_nm:.1f} bohr")
print(f"R* from surface inventory: {top_radius(h, WIDE, film):.2f} nm")
print(f"barrier: {barrier * 1e-18:.3e} J = {barrier * TO_EV / 1e3:.2f} keV")
print(f"temperature: {T:.0f} K, kT: {kT:.4f} eV")
print(f"barrier / kT: {barrier * TO_EV / kT:.3e}")
print(f"thickness with straight-wall barrier 50 kT: {h_thermal:.3f} nm")
for R in (20.0, 40.0, 60.0, 80.0, 100.0):
    e = energy_change(R, h, WIDE, film) * TO_EV / 1e3
    print(f"energy change at R = {R:.0f} nm: {e:.2f} keV")
for deg in (30, 60, 90, 120):
    g = (1.0, 1.0 + np.cos(np.radians(deg)), 1.0)
    print(f"R* at theta = {deg} deg: {top_radius(h, WIDE, g):.1f} nm")
for b in r_cell:
    print(f"R* with cell radius {b:.0f} nm: {r_cell[b]:.2f} nm")
print(f"growth ends, cell radius 500 nm: R = {stop:.0f} nm")
print(f"film thickness there: {h / (1 - (stop / 500.0)**2):.1f} nm")
for b, (a, half, e) in relaxed.items():
    print(f"free wall, cell radius {b:.0f} nm:")
    print(f"  critical contact radius: {a:.2f} nm")
    print(f"  radius at height h/2: {half:.1f} nm")
    print(f"  barrier: {e * TO_EV / 1e3:.2f} keV = {e * TO_EV / kT:.2e} kT")
print(f"R* if silicon fills the hole: {r_filled:.1f} nm")
print(f"grain-boundary tension: {g_gb:.2f} J/m^2, grain size: {grain:.0f} nm")
print(f"R* at ungrooved triple junction, removal only: {r_gb:.1f} nm")
print(f"R* at ungrooved triple junction, with thickening: {r_gb_thick:.1f} nm")
print(f"film stress: {stress / 1e9:.1f} GPa, biaxial modulus: {modulus / 1e9:.0f} GPa")
print(f"elastic energy per area: {elastic * h:.4f} J/m^2")
print(f"R* with stress unchanged outside the hole: {r_stress:.1f} nm")
print("all tests passed")
```

Printed output:

```
film thickness h: 20.0 nm
tensions film, substrate, interface: 1.00, 1.20, 0.70 J/m^2
Young angle theta: 60.00 deg
angle from droplet energy: 60.00 deg
1 - cos(theta): 0.5000
critical radius R*: 40.00 nm = 755.9 bohr
R* from surface inventory: 40.00 nm
barrier: 2.513e-15 J = 15.69 keV
temperature: 873 K, kT: 0.0752 eV
barrier / kT: 2.085e+05
thickness with straight-wall barrier 50 kT: 0.310 nm
energy change at R = 20 nm: 11.76 keV
energy change at R = 40 nm: 15.69 keV
energy change at R = 60 nm: 11.77 keV
energy change at R = 80 nm: 0.00 keV
energy change at R = 100 nm: -19.61 keV
R* at theta = 30 deg: 149.3 nm
R* at theta = 60 deg: 40.0 nm
R* at theta = 90 deg: 20.0 nm
R* at theta = 120 deg: 13.3 nm
R* with cell radius 500 nm: 40.81 nm
R* with cell radius 1000 nm: 40.19 nm
growth ends, cell radius 500 nm: R = 385 nm
film thickness there: 49.2 nm
free wall, cell radius 500 nm:
  critical contact radius: 5.78 nm
  radius at height h/2: 32.2 nm
  barrier: 1.72 keV = 2.28e+04 kT
free wall, cell radius 2000 nm:
  critical contact radius: 4.02 nm
  radius at height h/2: 53.4 nm
  barrier: 1.25 keV = 1.66e+04 kT
R* if silicon fills the hole: 28.0 nm
grain-boundary tension: 0.50 J/m^2, grain size: 200 nm
R* at ungrooved triple junction, removal only: 30.5 nm
R* at ungrooved triple junction, with thickening: 38.1 nm
film stress: 0.3 GPa, biaxial modulus: 200 GPa
elastic energy per area: 0.0090 J/m^2
R* with stress unchanged outside the hole: 39.3 nm
all tests passed
```
